\section*{Coexistence Field of an Antipolar and a Polar Phase}

\section*{Problem}

A crystal has two competing phases at zero field. In the antipolar phase $A$ the local dipoles cancel and the net polarization is zero. In the polar phase $F$ the spontaneous polarization is $P_0=0.4\ \mathrm{C/m^2}$. Phase $A$ has the lower energy, by $\Delta=1$ meV per formula unit of volume $\Omega=70$ \AA$^3$. A field is applied along the polarization of $F$. At what field do the two phases coexist in equilibrium, if the polarization induced by the field is neglected?

Take $\Delta$ as the energy difference of the relaxed phases at zero temperature and zero stress, and take $\Omega$ to be the same in both. The field $E$ is the macroscopic field inside the crystal, held fixed by electrodes connected to a voltage source. SI units suit the problem, because the polarization is given in them and the result is a laboratory field.

\section*{Hints}

\begin{enumerate}
\item The crystal exchanges energy with the voltage source. Which quantity is then a minimum in equilibrium, if it is not the energy of the crystal alone?
\item Neglecting induced polarization means that each phase keeps its zero-field polarization. How does the quantity of the first hint depend on $E$ in each phase?
\item Decide whether the coupling of the field to $P_0$ carries a factor $1$ or $1/2$. Ask whether the dipole was there before the field was applied.
\item Work per formula unit. The polarization is a dipole moment per volume, so $\Omega P_0$ is the dipole of one formula unit.
\end{enumerate}

\section*{Solution}

\subsection*{The quantity that is minimized}

Let $u(P)$ be the energy per volume of the crystal at polarization $P$, without the energy of the macroscopic field. Let the crystal fill a plate capacitor. When the displacement $D=\varepsilon_0E+P$ changes by $dD$, the source delivers the work
\begin{equation}
E\,dD=\varepsilon_0E\,dE+E\,dP
\end{equation}
per volume. At fixed voltage and thickness $dE=0$, and the work is $E\,dP$. The source loses this energy. The energy of crystal and source together therefore changes by $du-E\,dP$, and since $E$ is constant this is the change of
\begin{equation}
g=u(P)-EP .
\label{eq:g}
\end{equation}
The stable phase has the lowest $g$. The field energy of the vacuum adds the same amount to both phases, since they share the same $E$ and the same volume, and it cancels in the comparison.

\subsection*{The coexistence condition}

Multiply $g$ by $\Omega$ to obtain the energy $G$ per formula unit, and measure energies from phase $A$ at zero field. With rigid polarizations,
\begin{align}
G_A(E)&=0, \\
G_F(E)&=\Delta-\Omega P_0E .
\end{align}
The first line is constant because $A$ has no net dipole. The second falls linearly because the dipole $\Omega P_0$ points along the field. The coupling has the factor $1$: the dipole exists before the field is applied, and a conversion from $A$ to $F$ at constant $E$ draws the full work $\Omega P_0E$ from the source. A factor $1/2$ belongs to induced dipoles, for which half of that work is spent on creating the dipole. It appears in the first variation.

The phases coexist when $G_A=G_F$, which gives
\begin{equation}
\Omega P_0E_0=\Delta
\qquad\Longrightarrow\qquad
E_0=\frac{\Delta}{\Omega P_0}.
\label{eq:E0}
\end{equation}
Below $E_0$ the difference $G_F-G_A=\Delta-\Omega P_0E$ is positive and $A$ is stable. Above $E_0$ it is negative and $F$ is stable. The limits are as they should be: $E_0$ vanishes when the phases are degenerate, and it grows without bound when $P_0\to0$, because the field then has nothing to act on.

\subsection*{Numbers}

The energy difference and the dipole per formula unit are
\begin{align}
\Delta&=1\ \mathrm{meV}=1.602\times10^{-22}\ \mathrm{J},\\
\Omega P_0&=(70\times10^{-30}\ \mathrm{m^3})(0.4\ \mathrm{C/m^2})
=2.80\times10^{-29}\ \mathrm{C\,m}.
\end{align}
Their ratio is
\begin{equation}
E_0=\frac{1.602\times10^{-22}\ \mathrm{J}}{2.80\times10^{-29}\ \mathrm{C\,m}}
=5.7\times10^{6}\ \mathrm{V/m}.
\end{equation}
The coexistence field is about $5.7$ MV/m, or $57$ kV/cm, or $1.1\times10^{-5}$ atomic units of field. Across a film of $100$ nm it corresponds to $0.57$ V.

\subsection*{How far the estimate can be trusted}

The field is proportional to $\Delta$, so each meV of energy difference counts for $5.7$ MV/m at the given dipole. An error of $0.5$ meV in $\Delta$ changes the answer by half of its value.

At finite temperature $\Delta$ becomes a free-energy difference. At room temperature $k_BT$ is about $26$ meV, so an entropy difference of only $0.04\,k_B$ per formula unit shifts the free-energy difference by about $1$ meV. That is enough to double $E_0$ or to remove it, depending on the sign.

If the field makes an angle $\theta$ with the polarization, $P_0E$ is replaced by $P_0E\cos\theta$, and the coexistence field becomes $E_0/\cos\theta$. For polar axes along the body diagonals of a nearly cubic cell and a field along a cube edge, $\cos\theta=1/\sqrt3$, and the field rises by a factor of about $1.7$.

Finally, $E_0$ is an equilibrium field. At a uniform, slowly varied field, a conversion that lowers $G$ can go from $A$ to $F$ only above $E_0$ and back only below it. The two switching fields therefore enclose the coexistence field, but nothing derived here places it midway between them.

Lead zirconate, the standard antiferroelectric perovskite, shows what this means in practice. Its formula-unit volume is roughly $70$ \AA$^3$, and the polarization and the energy scale of the problem are of a reasonable size for it. Its films switch at fields of very roughly a few tens of MV/m, several times the value found here. The estimate omits temperature, grain orientation, substrate strain and the barrier to nucleation. For polar axes along the body diagonals, grain orientation raises the field by at most the factor of about $1.7$ found above. The sizes of the other three effects do not follow from $\Delta$ and $P_0$, so the discrepancy cannot be assigned to one cause from these data.

\section*{Variation 1: both phases polarize further}

\emph{Let the phases have linear susceptibilities $\chi_F$ and $\chi_A$ along the field. How does the coexistence field change?}

Near its zero-field state, each phase has a quadratic energy:
\begin{equation}
u_F=\frac{\Delta}{\Omega}+\frac{(P-P_0)^2}{2\varepsilon_0\chi_F},
\qquad
u_A=\frac{P^2}{2\varepsilon_0\chi_A}.
\end{equation}
Minimizing $u-EP$ over $P$ gives $P=P_0+\varepsilon_0\chi_FE$ in $F$ and $P=\varepsilon_0\chi_AE$ in $A$. In each phase the induced part costs $\tfrac12\varepsilon_0\chi E^2$ and gains $\varepsilon_0\chi E^2$ from the source, so that
\begin{align}
g_F&=\frac{\Delta}{\Omega}-P_0E-\tfrac12\varepsilon_0\chi_FE^2,\\
g_A&=-\tfrac12\varepsilon_0\chi_AE^2 .
\end{align}
Setting these equal and dividing by $P_0$ gives
\begin{equation}
E=E_0-\frac{\varepsilon_0(\chi_F-\chi_A)}{2P_0}\,E^2 .
\label{eq:quad}
\end{equation}
If the last term is small, $E$ may be replaced by $E_0$ in it:
\begin{equation}
E\simeq E_0\left[1-\frac{\varepsilon_0(\chi_F-\chi_A)E_0}{2P_0}\right].
\label{eq:first}
\end{equation}
Only the difference of the susceptibilities enters at this order. If $A$ is the softer phase, it gains more from its induced polarization than $F$ does, and coexistence moves to a higher field.

To see the size of the effect, take a model with two order parameters. Let $p=P/P_0$, and let $s$ be the antipolar order divided by its zero-field value in $A$. The energy per formula unit is
\begin{equation}
U=W_F(p^4-2p^2)+W_A(s^4-2s^2)+Kp^2s^2,
\label{eq:U}
\end{equation}
with the round values $W_F=10$ meV, $W_A=11$ meV and $K=30$ meV. Phase $F$ is $(p,s)=(1,0)$ with $U=-W_F$, and phase $A$ is $(0,1)$ with $U=-W_A$. Hence $\Delta=W_A-W_F=1$ meV, as in the problem. The second derivatives are
\begin{align}
U_{pp}&=W_F(12p^2-4)+2Ks^2,\\
U_{ss}&=W_A(12s^2-4)+2Kp^2,\\
U_{ps}&=4Kps .
\end{align}
The mixed derivative vanishes in both phases. In $F$ the others are $U_{pp}=8W_F=80$ meV and $U_{ss}=2K-4W_A=16$ meV. In $A$ they are $U_{pp}=2K-4W_F=20$ meV and $U_{ss}=8W_A=88$ meV. All are positive, so both phases are local minima.

A small field shifts $p$ by $\Omega P_0E/U_{pp}$. Equating $P_0$ times this shift to $\varepsilon_0\chi E$ gives
\begin{equation}
\chi=\frac{\Omega P_0^2}{\varepsilon_0U_{pp}},
\qquad \chi_F=98.7,\qquad \chi_A=394.8 .
\end{equation}
The correction in Eq.~\eqref{eq:first} is then $+1.9$ percent of $E_0$, and the field becomes $5.829$ MV/m. For comparison, both phases of the full model were relaxed numerically by Newton's method at each field, and the crossing of their values of $U-\Omega EP$ was located. It lies at $5.834$ MV/m, which is $2.0$ percent above $E_0$. The quadratic equation~\eqref{eq:quad} gives the same field to the digits shown. At the crossing the polarizations are $0.0205\ \mathrm{C/m^2}$ in $A$ and $0.4050\ \mathrm{C/m^2}$ in $F$.

The neglect of induced polarization is thus harmless here, although the susceptibilities are large. What matters is that the small parameter $\varepsilon_0|\chi_F-\chi_A|E_0/(2P_0)$ is about $0.02$. At given susceptibilities it is proportional to $\Delta$ and to $1/P_0^2$, so the neglect can fail for a large energy difference, for a weak polarization if the susceptibilities do not fall with it, or for a phase close to a polar instability, where $\chi$ grows. In the model above $\chi$ is itself proportional to $P_0^2$ at fixed $\Omega$ and $U_{pp}$, and $P_0$ then drops out of the parameter.

\section*{Variation 2: switching without nucleation}

\emph{In the same model, let the crystal stay uniform, so that no nucleus of the other phase can form. At what field does $A$ become unstable, and does the crystal return to $A$ when the field is removed?}

Write $e=\Omega P_0E$, so that the function to be minimized is $U-ep$. On the antipolar branch $s\neq0$, and $\partial U/\partial s=0$ reads
\begin{equation}
4W_A(s^3-s)+2Kp^2s=0
\quad\Longrightarrow\quad
s^2=1-\frac{Kp^2}{2W_A}.
\label{eq:s}
\end{equation}
The polarization weakens the antipolar order. The terms of $U$ that contain $s$ are $W_As^4-(2W_A-Kp^2)s^2$, and at this $s^2$ they equal
\begin{equation}
-\frac{(2W_A-Kp^2)^2}{4W_A}=-W_A+Kp^2-\frac{K^2}{4W_A}p^4 .
\end{equation}
Adding $W_F(p^4-2p^2)$ gives the energy of the branch,
\begin{equation}
U=-W_A+cp^2-qp^4,
\qquad c=K-2W_F,\qquad q=\frac{K^2}{4W_A}-W_F ,
\end{equation}
with $c=10$ meV and $q=10.455$ meV. Equilibrium in $p$ requires
\begin{equation}
e=\frac{dU}{dp}=2cp-4qp^3 .
\end{equation}
The branch is stable while $de/dp=2c-12qp^2$ is positive. This criterion suffices because the curvature in $s$ on the branch, found by inserting Eq.~\eqref{eq:s} in $U_{ss}$, is $8W_As^2>0$. Stability ends at
\begin{equation}
p^2=\frac{c}{6q},
\qquad
e=2p\,(c-2qp^2)=2p\left(c-\frac c3\right)=\frac43\,cp .
\end{equation}
The numbers are $p=0.399$ and $e=5.32$ meV, or $E=30.5$ MV/m. This is $5.3$ times $E_0$. Equation~\eqref{eq:s} gives $s^2=0.78$ there, so the antipolar order is still strong when the branch ends.

The limit was tested by overdamped motion, in which $p$ and $s$ move down the gradient of $U-ep$ from the starting point $(0,1)$. At $0.98$ of the limiting field the motion stops at $(0.352,\,0.911)$, still antipolar. At $1.02$ of it the motion ends at $(1.062,\,0.000)$, in the polar phase.

When the field is removed, the crystal does not return. At $s=0$ the curvature in $s$ is $2Kp^2-4W_A$, which is positive as long as $p^2>2W_A/K=0.73$. At zero field $p=1$, and $F$ is still a local minimum. On this branch $e=4W_F(p^3-p)$, so reaching $p^2=0.73$ requires a reversed field. The uniform model with these parameters therefore keeps its polarization after the first switching and does not show the double hysteresis loop of an antiferroelectric, although $A$ is its ground state.

With the internal field held fixed, as assumed throughout, there are two ways back to $A$ at a positive field. (In a real film incomplete screening can make the internal field differ from the applied one; that is not treated here.) One is nucleation, which the uniform model excludes. The other is a polar phase that is itself unstable at zero field. In the model this requires $K<2W_A=22$ meV, while the stability of $A$ requires $K>2W_F=20$ meV. For $K$ slightly below $22$ meV, $F$ loses its stability at $p^2=2W_A/K>1$, which corresponds to a positive field. The values of $\Delta$ and $P_0$ can be the same in both cases, although in the second they describe a stationary state at zero field that is not a local minimum. The rigid estimate is also less accurate there, because $A$ is close to its own instability and polarizes strongly: at $K=21.9$ meV the phases coexist at about $1.19\,E_0$. The antipolar branch ends at $s=0$, where $p^2=2W_A/K$. The slope $de/dp=2c-12qp^2$ stays positive up to that point if $cK>12qW_A$, that is, if $K^2+W_FK<6W_FW_A$, or $K<21.17$ meV. The field $e$ then rises steadily with $p$ until $s$ vanishes, and it keeps rising on the polar branch, so the polarization changes continuously and there is no coexistence. Where the phases do coexist, $\Delta$ and $P_0$ give an estimate of the field whose error depends on the stiffness of the phases: in this model the true field exceeds $E_0$ by $2$ percent at $K=30$ meV, by $19$ percent at $21.9$ meV and by $54$ percent at $21.2$ meV. They do not decide whether the loop closes.

Numerical values quoted here were computed with a short program.
